**Interface traps hidden from a capacitance–frequency window**

The program shows that the dispersion between 1 kHz and 1 MHz responds to interface traps whose relaxation rate \(R=c(n+n_1)\) lies near or inside that window, where \(c\) is the capture coefficient, \(n\) the surface electron density and \(n_1\) its value with the Fermi level at the trap. It asserts that the linear trap response agrees with time integration of the rate equation, and that the energy integral agrees with the closed formula for uniform traps. It also asserts the window weight and its bounds, the linear leakage law for slow bands, the depletion capacitance against a numerical Poisson solution, the static charge against the low-frequency capacitance, and a loss sum rule. In the GaAs example, a background-only sample disperses by 1.47 % at 300 K. Dense bands 0.64 eV and 0.10 eV below the conduction band change this to 1.54 % and 1.48 %, while the same band at 0.32 eV gives 230 %. The deep band appears at 400 K with 60 % and the shallow one at 120 K with 159 %. The output also shows the limits of the example: a larger cross-section or tunnelling-assisted emission makes the deep band partly visible at 300 K.

## Numerical verification

```python
# Result under test: the capacitance dispersion between two frequencies sees only
# interface traps whose relaxation rates lie near or inside that frequency window.
# Dense trap bands that are slower or faster leave the window nearly flat, and
# appear when the temperature moves their rates into it.
# In a bias scan a slow band leaks in proportion to (emission rate)/(frequency).
# Symbols: depth = Ec - E of a trap (eV); eF = Ec - EF at the surface (eV);
# density = traps per cm^2 per eV; rate = c(n+n1), the relaxation rate of a trap;
# capacitances are in F/cm^2, lengths in cm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, solve_ivp, solve_bvp, quad
from scipy.optimize import minimize_scalar
from scipy.special import expit

q = sc.e
eps0 = sc.epsilon_0 / 100.0            # F/cm
MASS_E, MASS_H = 0.067, 0.50           # rough GaAs band masses
K_SEMI, K_OXIDE, T_OX = 12.9, 9.0, 8e-7
DONORS = 1e17                          # cm^-3
SIGMA = 1e-15                          # capture cross-section, cm^2
F_LOW, F_HIGH, F_STATIC = 1e3, 1e6, 1e-3
PEAK, WIDTH, BACKGROUND = 1e13, 0.03, 2e10
E_SLOW, E_LEAK, E_FAST, E_CONTROL = 0.64, 0.60, 0.10, 0.32   # band depths, eV
C_OX = K_OXIDE * eps0 / T_OX
DEPTH = np.linspace(0.0, 1.3, 1301)
SCAN = np.linspace(0.08, 0.64, 57)


def kT(T):
    return sc.k * T / q


def band_states(mass, T):
    return 2 * (2*np.pi*mass*sc.m_e*sc.k*T / sc.h**2)**1.5 * 1e-6


def speed(mass, T):
    return np.sqrt(8*sc.k*T / (np.pi*mass*sc.m_e)) * 100


def attempt_rate(T, sigma=SIGMA):
    return sigma * speed(MASS_E, T) * band_states(MASS_E, T)


def gap(T):
    return 1.519 - 5.4e-4*T**2/(T + 204)   # rough GaAs gap, eV


def bulk_level(T):
    return kT(T) * np.log(band_states(MASS_E, T)/DONORS)


def band(centre):
    return BACKGROUND + PEAK*np.exp(-0.5*((DEPTH-centre)/WIDTH)**2)


clean = np.full_like(DEPTH, BACKGROUND)
slow, leaking, fast, control = (band(e) for e in (E_SLOW, E_LEAK, E_FAST, E_CONTROL))


def level_response(f0, rate, omega):
    """Occupation change per unit change of q*psi/kT."""
    return f0*(1-f0) / (1 + 1j*omega/rate)


def trap_cap(eF, freq, density, T, sigma=SIGMA, holes=False):
    kt = kT(T)
    omega = 2*np.pi*np.atleast_1d(freq)[:, None]
    f0 = expit((DEPTH-eF)/kt)
    rate = attempt_rate(T, sigma)*(np.exp(-eF/kt) + np.exp(-DEPTH/kt))
    if holes:
        g = gap(T)
        rate = rate + sigma*speed(MASS_H, T)*band_states(MASS_H, T) * (
            np.exp(-(g-eF)/kt) + np.exp(-(g-DEPTH)/kt))
    return q*trapezoid(density*level_response(f0, rate, omega), DEPTH, axis=1)/kt


def debye_length(T):
    return np.sqrt(K_SEMI*eps0*kT(T)/(q*DONORS))


def reduced_field(u):
    return np.sqrt(2*(np.exp(u) - u - 1))      # depletion, u < 0


def semi_cap(eF, T):
    u = -(eF - bulk_level(T))/kT(T)
    return K_SEMI*eps0/debye_length(T) * (1-np.exp(u))/reduced_field(u)


def terminal(eF, freq, density, T, spread=0.0, **options):
    if spread:
        nodes, weights = np.polynomial.hermite_e.hermegauss(21)
        weights = weights/weights.sum()
        c_it = sum(w*trap_cap(eF+spread*x, freq, density, T, **options)
                   for x, w in zip(nodes, weights))
    else:
        c_it = trap_cap(eF, freq, density, T, **options)
    return 1/(1/C_OX + 1/(semi_cap(eF, T) + c_it))


def max_dispersion(density, T, **options):
    values = []
    for eF in SCAN:
        c = terminal(eF, [F_LOW, F_HIGH], density, T, **options).real
        values.append(c[0]/c[1] - 1)
    return 100*max(values)                     # percent


def high_low(c_low, c_high):
    return (1/(1/c_low-1/C_OX) - 1/(1/c_high-1/C_OX))/q


def static_state(eF, density, T):
    """Gate charge and gate voltage (up to a constant) in dc equilibrium."""
    u = -(eF - bulk_level(T))/kT(T)
    donors_charge = q*DONORS*debye_length(T)*reduced_field(u)
    trapped = q*trapezoid(density*expit((DEPTH-eF)/kT(T)), DEPTH)
    gate_charge = trapped - donors_charge
    return gate_charge, -(eF-bulk_level(T)) + gate_charge/C_OX


# Test: nonlinear rate equation in time against the linear response
for n1, w in [(0.3, 0.5), (1.0, 2.0), (4.0, 6.0)]:
    amp, period = 0.01, 2*np.pi/w
    start = np.ceil(30/period)*period
    times = start + np.arange(400)*period/400
    run = solve_ivp(lambda t, f: np.exp(amp*np.sin(w*t))*(1-f) - n1*f,
                    (0, start+period), [1/(1+n1)], t_eval=times,
                    rtol=1e-9, atol=1e-12, max_step=period/20)
    f = run.y[0]
    found = 2*np.mean(f*np.sin(w*times))/amp + 2j*np.mean(f*np.cos(w*times))/amp
    expected = level_response(1/(1+n1), 1+n1, w)
    assert abs(found-expected) < 2e-3*abs(expected)

# Test: energy quadrature for uniform traps against the logarithmic formula
tau = np.exp(0.45/kT(300))/attempt_rate(300)
for x in [0.1, 2.0, 50.0]:
    numeric = trap_cap(0.45, x/(2*np.pi*tau), clean, 300)[0]
    closed = q*BACKGROUND*np.log(1+1j*x)/(1j*x)
    assert abs(numeric-closed) < 1e-4*abs(closed)
# Loss peak located on the quadrature, not on the closed formula
peak = minimize_scalar(
    lambda x: trap_cap(0.45, x/(2*np.pi*tau), clean, 300)[0].imag/(q*BACKGROUND),
    bounds=(0.5, 6), method="bounded")
x_peak, loss_peak = peak.x, -peak.fun
assert abs(2*x_peak**2/(1+x_peak**2) - np.log(1+x_peak**2)) < 1e-3

# Test: window weight, its maximum and its tails
w1, w2 = 2*np.pi*F_LOW, 2*np.pi*F_HIGH


def weight(rate):
    return 4*(level_response(0.5, rate, w1) - level_response(0.5, rate, w2)).real


best = minimize_scalar(lambda s: -weight(np.exp(s)),
                       bounds=(np.log(w1), np.log(w2)), method="bounded")
assert abs(-best.fun - (w2-w1)/(w2+w1)) < 1e-7
assert abs(best.x - 0.5*np.log(w1*w2)) < 1e-2
rates = np.logspace(0, 11, 200)
assert np.all(weight(rates) <= np.minimum((rates/w1)**2, (w2/rates)**2)+1e-12)

# Test: largest leakage of a slow band in a bias scan against the linear law
leak = {}
for name, density in (("slow", slow), ("leaking", leaking)):
    extra = density - clean
    emission = attempt_rate(300)*np.exp(-DEPTH/kT(300))
    law = q/kT(300)*trapezoid(extra*emission, DEPTH)/(2*w1)
    top = minimize_scalar(
        lambda e: -trap_cap(e, F_LOW, extra, 300)[0].real/law,
        bounds=(0.30, 0.48), method="bounded")
    assert abs(-top.fun-1) < 0.02      # the law neglects n1 beside n
    leak[name] = (law, -top.fun*law, top.x)

# Test: depletion capacitance against a boundary-value solution of Poisson's equation
u_surface = -(E_SLOW-bulk_level(300))/kT(300)
fields = []
for us in (u_surface-0.1, u_surface+0.1):
    mesh = np.linspace(0, 20, 600)
    edge = np.sqrt(-2*us)
    guess = np.array([-0.5*np.maximum(edge-mesh, 0)**2, np.maximum(edge-mesh, 0)])
    sol = solve_bvp(lambda x, y: np.array([y[1], np.exp(np.minimum(y[0], 5))-1]),
                    lambda a, b: np.array([a[0]-us, b[0]]), mesh, guess,
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    fields.append(sol.y[1, 0])
poisson_cap = K_SEMI*eps0/debye_length(300)*(fields[0]-fields[1])/0.2
assert abs(poisson_cap/semi_cap(E_SLOW, 300)-1) < 1e-3

# Test: derivative of static charge against the low-frequency ac capacitance
for density, eF in [(slow, 0.64), (slow, 0.56), (fast, 0.12)]:
    qa, va = static_state(eF-1e-4, density, 300)
    qb, vb = static_state(eF+1e-4, density, 300)
    ac = terminal(eF, 1e-6, density, 300)[0].real
    assert abs((qa-qb)/(va-vb)/ac - 1) < 1e-4

# Test: terminal capacitance falls with frequency and obeys the loss sum rule
grid = np.logspace(-5, 15, 1501)
share = {}
for T in (300, 400):
    c = terminal(E_SLOW, grid, slow, T)
    assert np.all(np.diff(c.real) <= 1e-12*c.real[0])
    area = 2/np.pi*trapezoid(-c.imag, np.log(grid))
    assert abs(area/(c.real[0]-c.real[-1])-1) < 1e-3
    inside = (grid >= F_LOW) & (grid <= F_HIGH)
    share[T] = 100*2/np.pi*trapezoid(-c.imag[inside], np.log(grid[inside]))/area

# Test: dense bands hide at 300 K and appear at another temperature
d_clean = max_dispersion(clean, 300)
d_slow, d_slow_hot = max_dispersion(slow, 300), max_dispersion(slow, 400)
d_fast, d_fast_cold = max_dispersion(fast, 300), max_dispersion(fast, 120)
d_control, d_leaking = max_dispersion(control, 300), max_dispersion(leaking, 300)
d_clean_hot, d_clean_cold = max_dispersion(clean, 400), max_dispersion(clean, 120)
assert d_slow < d_clean+0.3
assert d_fast < d_clean+0.3
assert d_leaking > d_clean+0.3
assert min(d_slow_hot, d_fast_cold, d_control) > 20
assert max(d_clean_hot, d_clean_cold) < 5

c_slow = terminal(E_SLOW, [F_STATIC, F_LOW, F_HIGH], slow, 300).real
c_fast = terminal(E_FAST, [F_STATIC, F_LOW, F_HIGH], fast, 300).real
c_ref_fast = terminal(E_FAST, F_HIGH, clean, 300)[0].real
D_true_low = high_low(c_slow[0], c_slow[2])
D_wrong_low = high_low(c_slow[1], c_slow[2])
D_fast = high_low(c_fast[0], c_fast[2])
assert 0.4*PEAK < D_true_low < PEAK
assert D_wrong_low < 0.01*D_true_low and D_fast < 0.01*PEAK
assert c_fast[2] > 1.1*c_ref_fast
swing = {}
for name, density in (("slow", slow), ("clean", clean)):
    swing[name] = (static_state(0.30, density, 300)[1]
                   - static_state(E_SLOW, density, 300)[1])
assert swing["slow"] > swing["clean"]

# Sizes of neglected effects
d_holes = max_dispersion(slow, 300, holes=True)
d_holes_hot = max_dispersion(slow, 400, holes=True)
d_spread = max_dispersion(slow, 300, spread=0.04)
surface_field = kT(300)/debye_length(300)*reduced_field(u_surface)   # V/cm
wkb = 4/3*np.sqrt(2*MASS_E*sc.m_e*q)/(sc.hbar*surface_field*100)
enhancement = 1 + quad(lambda e: np.exp(e/kT(300)-wkb*e**1.5)/kT(300),
                       0, E_SLOW-bulk_level(300))[0]
d_tunnel = max_dispersion(slow, 300, sigma=SIGMA*enhancement)
q_flat = static_state(bulk_level(300)+1e-6, slow, 300)[0]
oxide_field = (q_flat-static_state(E_SLOW, slow, 300)[0])/(K_OXIDE*eps0)
valley = (0.56/MASS_E)**1.5*np.exp(-0.29/kT(400))
series_error = (w2*10*1e-4*C_OX)**2
degeneracy = kT(120)*DONORS/(np.sqrt(8)*band_states(MASS_E, 120))


def relax(depth, T):
    return 2*attempt_rate(T)*np.exp(-depth/kT(T))


print(f"oxide capacitance: {C_OX*1e9:.1f} nF/cm2")
print(f"donors {DONORS:.1e} cm-3, cross-section {SIGMA:.1e} cm2")
print(f"background {BACKGROUND:.1e}, band peak {PEAK:.1e} /cm2/eV")
print(f"band width (std) {WIDTH*1e3:.0f} meV, "
      f"band total {PEAK*WIDTH*np.sqrt(2*np.pi):.2e} /cm2")
print(f"loss peak: omega*tau = {x_peak:.3f}, height {loss_peak:.4f} q2D")
print(f"largest window weight: {-best.fun:.5f}")
for T in (120, 300, 400):
    e1, e2 = (kT(T)*np.log(x_peak*attempt_rate(T)/w) for w in (w2, w1))
    print(f"{T} K: kT {kT(T)*1e3:.2f} meV, sigma*v*Nc {attempt_rate(T):.3e} /s")
    print(f"{T} K: visible depths {e1:.3f} to {e2:.3f} eV")
print("rates and weights with the Fermi level at the trap:")
for depth, T in ((E_SLOW, 300), (E_SLOW, 400), (E_FAST, 300), (E_FAST, 120),
                 (E_CONTROL, 300)):
    r = relax(depth, T)
    print(f"depth {depth:.2f} eV, {T} K: rate {r:.3e} /s, weight {weight(r):.2e}")
for name, depth in (("slow", E_SLOW), ("leaking", E_LEAK)):
    law, full, place = leak[name]
    print(f"leakage of {depth:.2f} eV band: law {law*1e9:.3f}, "
          f"scan {full*1e9:.3f} nF/cm2 at eF {place:.3f} eV")
print("largest dispersion, 1 kHz against 1 MHz, over the scan:")
print(f"background only, 300 K: {d_clean:.3f} %")
print(f"background only, 400 K: {d_clean_hot:.3f} %; 120 K: {d_clean_cold:.3f} %")
print(f"slow band, 300 K: {d_slow:.3f} %; 400 K: {d_slow_hot:.1f} %")
print(f"leaking band, 300 K: {d_leaking:.3f} %")
print(f"fast band, 300 K: {d_fast:.3f} %; 120 K: {d_fast_cold:.1f} %")
print(f"control band, 300 K: {d_control:.1f} %")
print(f"depletion capacitance at eF {E_SLOW:.2f} eV: "
      f"{semi_cap(E_SLOW, 300)*1e9:.2f} nF/cm2")
print(f"slow band, eF {E_SLOW:.2f} eV, C at 1 mHz, 1 kHz, 1 MHz (nF/cm2):")
print("  " + ", ".join(f"{c*1e9:.4f}" for c in c_slow))
print(f"high-low density, 1 mHz as low: {D_true_low:.3e} /cm2/eV")
print(f"high-low density, 1 kHz as low: {D_wrong_low:.3e} /cm2/eV")
print(f"fast band, eF {E_FAST:.2f} eV, C at 1 mHz, 1 kHz, 1 MHz (nF/cm2):")
print("  " + ", ".join(f"{c*1e9:.4f}" for c in c_fast))
print(f"same eF, background only, 1 MHz: {c_ref_fast*1e9:.4f} nF/cm2")
print(f"high-low density for fast band: {D_fast:.3e} /cm2/eV")
print(f"loss area in window, slow band: 300 K {share[300]:.2e} %, "
      f"400 K {share[400]:.1f} %")
print(f"gate swing for eF 0.30 to {E_SLOW:.2f} eV: slow {swing['slow']:.4f} V, "
      f"background {swing['clean']:.4f} V")
print("neglected effects, slow band, largest dispersion:")
print(f"with holes: 300 K {d_holes:.3f} %, 400 K {d_holes_hot:.1f} %")
print(f"with 40 meV potential fluctuations, 300 K: {d_spread:.3f} %")
print(f"surface field {surface_field/1e6:.3f} MV/cm, "
      f"tunnelling speeds rates by {enhancement:.2f}")
print(f"with that tunnelling factor, 300 K: {d_tunnel:.3f} %")
for s in (1e-14, 1e-13):
    print(f"cross-section {s:.0e} cm2, 300 K: {max_dispersion(slow, 300, sigma=s):.3f} %")
print(f"oxide field change from flat band: {oxide_field/1e6:.3f} MV/cm")
print(f"L-valley to Gamma electrons, 400 K: {100*valley:.2f} %")
print(f"10 ohm in series, 1e-4 cm2, 1 MHz: C error {100*series_error:.4f} %")
print(f"degeneracy shift of bulk level, 120 K: {degeneracy*1e3:.2f} meV")
print("finished without a failed check")
```

Running it gives:

```
oxide capacitance: 996.1 nF/cm2
donors 1.0e+17 cm-3, cross-section 1.0e-15 cm2
background 2.0e+10, band peak 1.0e+13 /cm2/eV
band width (std) 30 meV, band total 7.52e+11 /cm2
loss peak: omega*tau = 1.980, height 0.4024 q2D
largest window weight: 0.99800
120 K: kT 10.34 meV, sigma*v*Nc 2.895e+09 /s
120 K: visible depths 0.070 to 0.142 eV
300 K: kT 25.85 meV, sigma*v*Nc 1.809e+10 /s
300 K: visible depths 0.224 to 0.402 eV
400 K: kT 34.47 meV, sigma*v*Nc 3.216e+10 /s
400 K: visible depths 0.318 to 0.556 eV
rates and weights with the Fermi level at the trap:
depth 0.64 eV, 300 K: rate 6.412e-01 /s, weight 1.04e-08
depth 0.64 eV, 400 K: rate 5.556e+02 /s, weight 7.76e-03
depth 0.10 eV, 300 K: rate 7.561e+08 /s, weight 6.91e-05
depth 0.10 eV, 120 K: rate 3.654e+05 /s, weight 9.96e-01
depth 0.32 eV, 300 K: rate 1.523e+05 /s, weight 9.98e-01
leakage of 0.64 eV band: law 0.233, scan 0.233 nF/cm2 at eF 0.384 eV
leakage of 0.60 eV band: law 1.095, scan 1.093 nF/cm2 at eF 0.384 eV
largest dispersion, 1 kHz against 1 MHz, over the scan:
background only, 300 K: 1.472 %
background only, 400 K: 1.750 %; 120 K: 0.832 %
slow band, 300 K: 1.544 %; 400 K: 60.1 %
leaking band, 300 K: 1.889 %
fast band, 300 K: 1.475 %; 120 K: 158.5 %
control band, 300 K: 230.2 %
depletion capacitance at eF 0.64 eV: 126.02 nF/cm2
slow band, eF 0.64 eV, C at 1 mHz, 1 kHz, 1 MHz (nF/cm2):
  510.1655, 111.8697, 111.8695
high-low density, 1 mHz as low: 5.741e+12 /cm2/eV
high-low density, 1 kHz as low: 1.831e+06 /cm2/eV
fast band, eF 0.10 eV, C at 1 mHz, 1 kHz, 1 MHz (nF/cm2):
  575.5083, 575.5083, 575.4997
same eF, background only, 1 MHz: 308.2661 nF/cm2
high-low density for fast band: 3.033e+08 /cm2/eV
loss area in window, slow band: 300 K 1.52e-02 %, 400 K 10.8 %
gate swing for eF 0.30 to 0.64 eV: slow 0.4540 V, background 0.3935 V
neglected effects, slow band, largest dispersion:
with holes: 300 K 1.544 %, 400 K 61.1 %
with 40 meV potential fluctuations, 300 K: 1.363 %
surface field 0.127 MV/cm, tunnelling speeds rates by 6.42
with that tunnelling factor, 300 K: 2.248 %
cross-section 1e-14 cm2, 300 K: 2.730 %
cross-section 1e-13 cm2, 300 K: 14.887 %
oxide field change from flat band: 0.260 MV/cm
L-valley to Gamma electrons, 400 K: 0.54 %
10 ohm in series, 1e-4 cm2, 1 MHz: C error 0.0039 %
degeneracy shift of bulk level, 120 K: 3.32 meV
finished without a failed check
```
